# Nanosheet width for a lateral subband splitting of kT: a numerical check

```python
"""
Result under test: the two lowest hard-wall lateral subbands of a nanosheet
are separated by kT at the width
    W = pi * hbar * sqrt(3 / (2 m kT)).
Symbols: W width, t thickness, m lateral effective mass (in units of the free
mass m0 in the code), kT thermal energy.  Energies in eV, lengths in nm.
C = hbar^2/(2 m0) in eV nm^2;  E2G = e^2 in Gaussian form, in eV nm.
The neglected effects are sized for a silicon sheet with (001) faces.
"""
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh, spsolve
from scipy.special import expit

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
E2G = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
KB = sc.k / sc.e

# Inputs; the material parameters are rough typical values
T, m, m_heavy, t = 300.0, 0.19, 0.92, 5.0
barrier, m_oxide = 3.1, 0.5          # eV, free masses
alpha, eps_si = 0.5, 11.7            # 1/eV, relative permittivity
mobility = 200.0                     # cm2/Vs
kT = KB * T


def width_formula(mass, temp):
    return np.pi * np.sqrt(3 * C / (mass * KB * temp))


def box_levels(width, mass, count=3, points=1500):
    """Hard-wall levels by finite differences."""
    h = width / (points + 1)
    diag = np.full(points, 2 * C / (mass * h**2))
    off = np.full(points - 1, -C / (mass * h**2))
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, count - 1))


def width_numerical(mass, temp):
    def mismatch(w):
        e = box_levels(w, mass, 2)
        return e[1] - e[0] - KB * temp
    return brentq(mismatch, 3.0, 60.0, xtol=1e-8)


W = width_formula(m, T)
W_num = width_numerical(m, T)
assert abs(W_num / W - 1) < 1e-5
for mass, temp in ((m_heavy, 300.0), (m, 400.0)):
    assert abs(width_numerical(mass, temp) / width_formula(mass, temp) - 1) < 1e-5
levels = box_levels(W, m)
assert np.allclose(levels / kT, [1 / 3, 4 / 3, 3], rtol=2e-5)
thermal_length = np.sqrt(4 * np.pi * C / (m * kT))
assert abs(W_num / thermal_length - np.sqrt(3 * np.pi) / 2) < 1e-4


def sheet(width, thick, ny=120, nz=40, density=0.0, rounded=False):
    """Two lowest levels of the cross-section and the peak potential energy.
    density: electrons per nm^2 of sheet, uniform across the width and
    following the lowest thickness mode; the silicon surface is equipotential."""
    hy, hz = width / (ny + 1), thick / (nz + 1)
    y = np.repeat(hy * np.arange(1, ny + 1), nz)
    z = np.tile(hz * np.arange(1, nz + 1), ny)

    def second_difference(n, h):
        return sparse.diags([-np.ones(n - 1), 2 * np.ones(n), -np.ones(n - 1)],
                            [-1, 0, 1]) / h**2
    ly = sparse.kron(second_difference(ny, hy), sparse.identity(nz))
    lz = sparse.kron(sparse.identity(ny), second_difference(nz, hz))
    u = np.zeros(ny * nz)
    if density > 0:
        source = (4 * np.pi * E2G * density / eps_si
                  * (2 / thick) * np.sin(np.pi * z / thick)**2)
        u = spsolve((ly + lz).tocsc(), source)
    ham = (C * (ly / m + lz / m_heavy) + sparse.diags(u)).tocsr()
    if rounded:
        r = thick / 2
        axis = np.clip(y, r, width - r)
        keep = np.flatnonzero((y - axis)**2 + (z - r)**2 < r**2)
        ham = ham[keep][:, keep]
    start = np.random.default_rng(1).random(ham.shape[0])
    e = np.sort(eigsh(ham.tocsc(), k=2, sigma=0, which='LM', v0=start,
                      return_eigenvectors=False))
    return e, u.max()


# The thickness cancels while the thickness excitation exceeds kT
for thick in (4.0, t):
    e, _ = sheet(W, thick)
    assert abs((e[1] - e[0]) / kT - 1) < 1e-3
thickness_gap = 3 * C * np.pi**2 / (m_heavy * t**2)
t_limit = W * np.sqrt(m / m_heavy)
e, _ = sheet(W, 1.15 * t_limit)      # now a thickness mode comes first
assert e[1] - e[0] < 0.9 * kT

# Rounded ends; staircase boundary, hence the 3 percent grid tolerance
e, _ = sheet(W, t, rounded=True)
e_fine, _ = sheet(W, t, 240, 80, rounded=True)
gap_round = e_fine[1] - e_fine[0]
assert abs((e[1] - e[0]) / gap_round - 1) < 0.03
assert gap_round > kT

# Band bending by the electrons; 1e12 per cm2 = 0.01 per nm2
bending = {}
for ns in (0.01, 0.1):
    e, peak = sheet(W, t, density=ns)
    bending[ns] = (e[1] - e[0], peak)
    # peak of an infinitely wide sheet; finite width lowers it by about 2 percent
    wide = 4 * np.pi * E2G * ns / eps_si * t * (1 / 8 + 1 / (2 * np.pi**2))
    assert abs(peak / wide - 1) < 0.03
assert bending[0.1][0] < bending[0.01][0] < kT


# Finite oxide barrier: matching condition in phase form
def barrier_level(n, width):
    def phase(energy):
        k = np.sqrt(m * energy / C)
        kappa = np.sqrt(m_oxide * (barrier - energy) / C)
        return k * width - n * np.pi + 2 * np.arctan(k * m_oxide / (kappa * m))
    return brentq(phase, 1e-9, C * (n * np.pi / width)**2 / m, xtol=1e-13)


def barrier_gap(width):
    return barrier_level(2, width) - barrier_level(1, width)


cells = 1200
h = W / cells
pad = int(round(3.0 / h))
link = np.arange(-pad, cells + pad)
inside = (link >= 0) & (link < cells)
inv_mass = np.where(inside, 1 / m, 1 / m_oxide)
v_link = np.where(inside, 0.0, barrier)
diag = C * (inv_mass[:-1] + inv_mass[1:]) / h**2 + (v_link[:-1] + v_link[1:]) / 2
e = eigh_tridiagonal(diag, -C * inv_mass[1:-1] / h**2, eigvals_only=True,
                     select='i', select_range=(0, 1))
gap_barrier = barrier_gap(W)
assert abs((e[1] - e[0]) / gap_barrier - 1) < 2e-3
W_barrier = brentq(lambda w: barrier_gap(w) - kT, 8.0, 20.0)


# Non-parabolic band: E(1 + alpha E) = parabolic energy, thickness part included
def nonparabolic(n):
    g = C * np.pi**2 * (n**2 / (m * W**2) + 1 / (m_heavy * t**2))
    return (np.sqrt(1 + 4 * alpha * g) - 1) / (2 * alpha)


gap_nonpar = nonparabolic(2) - nonparabolic(1)

# Filling of the lateral subbands, two valleys and two spins; all electrons are
# put in the lowest thickness mode, though higher ones would fill as well
number = np.arange(1, 11)
edges = C * (number * np.pi / W)**2 / m
dk = 0.001
kx = (np.arange(3000) + 0.5) * dk


def line_density(mu):
    x = (edges[:, None] + C * kx**2 / m - mu) / kT
    return 4 / np.pi * expit(-x).sum(axis=1) * dk


dilute = line_density(-0.4)
boltzmann = np.exp(-(number**2 - 1) / 3)
assert np.allclose(dilute[:5] / dilute[0], boltzmann[:5], rtol=1e-4)
filling = {}
for ns in (0.01, 0.1):
    mu = brentq(lambda q: line_density(q).sum() - ns * W, -0.5, 0.6)
    occ = line_density(mu)
    filling[ns] = (occ[0] / occ.sum(), mu - edges[0])


# Other valleys at low density, channel along <100>, hard walls and parabolic
# bands; a finite oxide barrier raises their share considerably
def valley_weight(m_channel, m_width, m_thick):
    n = np.arange(1, 40)
    lateral = np.exp(-C * (n * np.pi / W)**2 / (m_width * kT)).sum()
    vertical = np.exp(-C * (n * np.pi / t)**2 / (m_thick * kT)).sum()
    return 2 * np.sqrt(m_channel) * lateral * vertical


main = valley_weight(m, m, m_heavy)
others = valley_weight(m, m_heavy, m) + valley_weight(m_heavy, m, m)
other_share = others / (main + others)

# Collision broadening hbar/tau with tau = m mobility / e
tau = m * sc.m_e * mobility * 1e-4 / sc.e
broadening = sc.hbar / tau / sc.e


def gap(width):
    return 3 * C * np.pi**2 / (m * width**2)


mev = 1e3
print(f"temperature: {T:.0f} K; lateral mass: {m} m0")
print(f"hbar^2/(2 m0): {C:.6f} eV nm2")
print(f"hbar^2/(2 m): {C / m:.5f} eV nm2")
print(f"kT: {kT * mev:.3f} meV")
print(f"3 pi^2 hbar^2/(2 m): {3 * np.pi**2 * C / m:.4f} eV nm2")
print(f"W squared: {W**2:.2f} nm2")
print(f"width W from formula: {W:.3f} nm")
print(f"width W from diagonalization: {W_num:.3f} nm")
print(f"thermal length: {thermal_length:.3f} nm; W/length: {W / thermal_length:.4f}")
print("E1, E2, E3 at W: " + ", ".join(f"{x * mev:.2f}" for x in levels) + " meV")
print(f"width if E1 (not E2-E1) were kT: {W / np.sqrt(3):.2f} nm")
print(f"low-density population ratio 2nd/1st: {dilute[1] / dilute[0]:.3f}")
print(f"low-density share of 1st subband, lowest thickness mode only: {dilute[0] / dilute.sum():.3f}")
print(f"splitting at 30 nm width: {gap(30.0) * mev:.2f} meV")
print(f"sheet thickness: {t:.1f} nm; thickness mass: {m_heavy} m0")
print(f"first thickness excitation: {thickness_gap * mev:.1f} meV")
print(f"thickness limit for lateral gap to come first: {t_limit:.2f} nm")
print(f"oxide barrier: {barrier} eV; oxide mass: {m_oxide} m0 (rough)")
print(f"splitting at W, finite barrier: {gap_barrier * mev:.2f} meV")
print(f"width for kT, finite barrier: {W_barrier:.2f} nm")
print(f"non-parabolicity: {alpha} 1/eV (rough)")
print(f"splitting at W, non-parabolic: {gap_nonpar * mev:.2f} meV")
print(f"splitting at W, semicircular ends, staircase grid: {gap_round * mev:.1f} meV")
print(f"relative permittivity: {eps_si} (rough)")
for ns in (0.01, 0.1):
    label = f"{ns * 1e14:.0e} cm-2"
    print(f"peak band bending, charge uniform across width, at {label}: {bending[ns][1] * mev:.0f} meV")
    print(f"splitting with bending, charge uniform across width, at {label}: {bending[ns][0] * mev:.1f} meV")
    print(f"share of 1st subband, flat well, lowest thickness mode only, {label}: {filling[ns][0]:.2f}")
    print(f"Fermi level minus E1, flat well, lowest thickness mode only, {label}: {filling[ns][1] * mev:.0f} meV")
print(f"low-density share of other valleys, hard walls, parabolic bands: {other_share:.3f}")
print(f"width for lateral mass {m_heavy}: {width_formula(m_heavy, T):.2f} nm")
print(f"mobility: {mobility:.0f} cm2/Vs (rough); tau: {tau * 1e15:.1f} fs")
print(f"collision broadening hbar/tau: {broadening * mev:.1f} meV")
print(f"width for kT at 400 K: {width_formula(m, 400.0):.2f} nm")
print(f"splitting at W-1 nm: {gap(W - 1) * mev:.1f} meV")
print(f"splitting at W+1 nm: {gap(W + 1) * mev:.1f} meV")
print("success")
```

Running it gives:

```
temperature: 300 K; lateral mass: 0.19 m0
hbar^2/(2 m0): 0.038100 eV nm2
hbar^2/(2 m): 0.20053 eV nm2
kT: 25.852 meV
3 pi^2 hbar^2/(2 m): 5.9373 eV nm2
W squared: 229.67 nm2
width W from formula: 15.155 nm
width W from diagonalization: 15.155 nm
thermal length: 9.873 nm; W/length: 1.5350
E1, E2, E3 at W: 8.62, 34.47, 77.56 meV
width if E1 (not E2-E1) were kT: 8.75 nm
low-density population ratio 2nd/1st: 0.368
low-density share of 1st subband, lowest thickness mode only: 0.692
splitting at 30 nm width: 6.60 meV
sheet thickness: 5.0 nm; thickness mass: 0.92 m0
first thickness excitation: 49.0 meV
thickness limit for lateral gap to come first: 6.89 nm
oxide barrier: 3.1 eV; oxide mass: 0.5 m0 (rough)
splitting at W, finite barrier: 23.26 meV
width for kT, finite barrier: 14.33 nm
non-parabolicity: 0.5 1/eV (rough)
splitting at W, non-parabolic: 24.93 meV
splitting at W, semicircular ends, staircase grid: 27.3 meV
relative permittivity: 11.7 (rough)
peak band bending, charge uniform across width, at 1e+12 cm-2: 13 meV
splitting with bending, charge uniform across width, at 1e+12 cm-2: 25.1 meV
share of 1st subband, flat well, lowest thickness mode only, 1e+12 cm-2: 0.67
Fermi level minus E1, flat well, lowest thickness mode only, 1e+12 cm-2: -31 meV
peak band bending, charge uniform across width, at 1e+13 cm-2: 134 meV
splitting with bending, charge uniform across width, at 1e+13 cm-2: 18.3 meV
share of 1st subband, flat well, lowest thickness mode only, 1e+13 cm-2: 0.46
Fermi level minus E1, flat well, lowest thickness mode only, 1e+13 cm-2: 69 meV
low-density share of other valleys, hard walls, parabolic bands: 0.275
width for lateral mass 0.92: 6.89 nm
mobility: 200 cm2/Vs (rough); tau: 21.6 fs
collision broadening hbar/tau: 30.5 meV
width for kT at 400 K: 13.12 nm
splitting at W-1 nm: 29.6 meV
splitting at W+1 nm: 22.8 meV
success
```
